# Why a SiGe Film Above Critical Thickness Need Not Relax

A film of Si$_{0.8}$Ge$_{0.2}$ on Si(001), 100 nm thick, is 5.7 times thicker than its equilibrium critical thickness of 17.7 nm. By the equilibrium estimate below, it would have lost 76 % of its misfit strain to dislocations. In the growth model worked out below, at 825 K (552 °C) and 10 nm/min, it has lost 0.065 %.

The belief that this contradicts runs as follows: above the critical thickness dislocations lower the energy, so the film relaxes as soon as it passes that thickness. The first half is right, and hot growth seems to confirm the second. But an energy difference gives the direction of a change, not its rate.

## What the critical thickness says

Take a flat, uncapped film of thickness $h$. Let $\varepsilon=(a_{\rm film}-a_{\rm Si})/a_{\rm film}$ be the size of the misfit strain. Linear interpolation between rough lattice constants, 0.5431 nm for Si and 0.5658 nm for Ge, gives $a_{\rm film}=0.54764$ nm and $\varepsilon=0.00829$.

With in-plane strain $\varepsilon$ in both directions and normal strain $e_z$, the energy density of a cubic film is

$$w=C_{11}\left(\varepsilon^2+\tfrac12e_z^2\right)+C_{12}\left(\varepsilon^2+2\varepsilon e_z\right).$$

The free surface lets $e_z$ adjust: $C_{11}e_z+2C_{12}\varepsilon=0$. Substituting $e_z=-2C_{12}\varepsilon/C_{11}$ gives

$$w=M\varepsilon^2,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.$$

The energy is even in the strain, so magnitudes suffice. Two equal in-plane stresses do the work, so $2\sigma=dw/d\varepsilon$ and $\sigma=M\varepsilon$. Rough alloy constants $C_{11}=158.6$, $C_{12}=60.8$ and $C_{44}=77.4$ GPa give $M=172.8$ GPa and $\sigma=1.43$ GPa.

**Energy gained.** Consider slip on the plane with normal $\mathbf n=(1,1,1)/\sqrt3$ by the Burgers vector $\mathbf b=(a/2)(1,0,-1)$, with $a=a_{\rm Si}$ and length $b=a/\sqrt2=0.384$ nm. The misfit line lies along $[1\bar10]$, at 60° to $\mathbf b$. The in-plane stress does work $\mathbf b\cdot\boldsymbol\sigma\cdot\mathbf n=\sigma a/(2\sqrt3)$ per slipped area. The slip plane is inclined, with $\sin\phi=\sqrt{2/3}$, so its width through the film is $h/\sin\phi$. Per length of misfit line the work is

$$\frac{\sigma a}{2\sqrt3}\,h\sqrt{\frac32}=\frac{\sigma ha}{2\sqrt2}=M\varepsilon hb_p,\qquad b_p=\frac b2=0.192\ {\rm nm}.$$

**Energy paid.** A dislocation at depth $d$ is attracted to the free surface. The starting points are two standard results of isotropic elasticity: the stress of a straight dislocation in an infinite solid, and the response of a half-space to surface loads. Let $x$ run along the surface and $z$ into the solid. For an edge component $b_x$, set $D=Gb_x/[2\pi(1-\nu)]$ and $\rho^2=s^2+d^2$. The infinite-solid field puts these stresses on the surface at $x=s$:

$$p=-\frac{Dd(s^2-d^2)}{\rho^4},\qquad q=\frac{Ds(s^2-d^2)}{\rho^4}.$$

They are cancelled by applying pressure $p$ and shear traction $q$. At the dislocation these loads produce

$$\sigma_{xx}=-\frac2\pi\int_{-\infty}^{\infty}\frac{ps^2d-qs^3}{\rho^4}\,ds=\frac{2D}\pi\int_{-\infty}^{\infty}\frac{s^2(s^2-d^2)}{\rho^6}\,ds.$$

With $s=d\tan\theta$ the last integral is $d^{-1}\int(\sin^4\theta-\sin^2\theta\cos^2\theta)\,d\theta=\pi/(4d)$ over $-\pi/2<\theta<\pi/2$. Hence $\sigma_{xx}=D/(2d)$, the stress of an opposite dislocation at distance $2d$, and the attraction is $Gb_x^2/[4\pi(1-\nu)d]$.

For an edge component $b_z$, with $D$ now containing $b_z$, the surface stresses are $p=-Ds(3d^2+s^2)/\rho^4$ and $q=-Dd(d^2-s^2)/\rho^4$. Then

$$\sigma_{xz}=-\frac2\pi\int_{-\infty}^{\infty}\frac{-psd^2+qs^2d}{\rho^4}\,ds=-\frac{4D}\pi\int_{-\infty}^{\infty}\frac{s^2d^2}{\rho^6}\,ds=-\frac D{2d},$$

because the last integral is $\pi/(8d)$. The attraction has the same form. Cross terms vanish because the corresponding stresses are odd in $x$. For the screw component an opposite image at distance $2d$ clears the surface, with force $Gb_s^2/(4\pi d)$.

The 60° line has $b_x^2+b_z^2=3b^2/4$ and $b_s^2=b^2/4$. The total force is $K/d$, with

$$K=\frac G{4\pi}\left[\frac{3b^2/4}{1-\nu}+\frac{b^2}4\right]=\frac{Gb^2(1-\nu/4)}{4\pi(1-\nu)}.$$

Moving the line from a core-sized depth $b/\alpha$ to the interface costs $\int_{b/\alpha}^hK\,dd/d=K\ln(\alpha h/b)$. Film and substrate share their elastic constants here. The averages $G=(C_{11}-C_{12}+3C_{44})/5=66.0$ GPa and $\nu=0.214$ (from the same average and the bulk modulus), with the assumed core parameter $\alpha=4$, give $K=0.933$ nN, or 5.82 eV/nm.

Gain equals cost at

$$h_c=\frac K{M\varepsilon b_p}\ln\frac{\alpha h_c}b.$$

The numerical root above core size is 17.7 nm. At 100 nm a misfit line gains 171.7 eV/nm and costs 40.5 eV/nm, a net gain of 131 eV/nm.

If lines relieve strain $\delta$ in each direction, each direction holds $\delta/b_p$ lines per length. Give each line the cost of an isolated line, and let the $\delta^2$ term below carry the average interaction between lines. The energy per area is then estimated as

$$F=M(\varepsilon-\delta)^2h+\frac{2\delta}{b_p}K\ln\frac{\alpha h}b.$$

Setting $dF/d\delta=0$ gives the residual strain above $h_c$:

$$\varepsilon-\delta=\varepsilon_{\rm eq}(h)=\frac{K\ln(\alpha h/b)}{Mb_ph}.$$

At 100 nm, $\varepsilon_{\rm eq}=0.00195$. The lines would then be about 30 nm apart, closer than the film thickness. Their strain fields then partly cancel, and the isolated-line cost is too high. For evenly spaced lines whose screw parts cancel on average, this estimate therefore overstates the residual strain and understates the relaxation. If the screw parts instead add up to a uniform shear of the film, that shear costs energy not contained in $F$ and works the other way. It does not affect $h_c$, which concerns the first line. Above $h_c$ the slope of $F$ at $\delta=0$ is negative, so $F$ shows no barrier. But $F$ counts finished misfit lines; it does not contain the path by which a line is made.

## Where the barriers are

A line can start as a half-loop of radius $R$ at the surface. Its length is $\pi R$ and its slipped area $\pi R^2/2$. Averaging the line coefficient over all directions replaces $\nu/4$ by $\nu/2$, giving $A=Gb^2(1-\nu/2)/[4\pi(1-\nu)]=5.49$ eV/nm. In this line-tension estimate,

$$E(R)=\pi RA\ln\frac{\alpha R}b-\frac{\pi R^2}2\tau b.$$

The resolved shear stress is $\tau=SM\varepsilon=0.585$ GPa, with $S=(b_p/b)\sin\phi=0.408$. Setting $dE/dR=0$ gives $\tau bR_*=A[\ln(\alpha R_*/b)+1]$. Using this to eliminate $\tau$,

$$E_*=\frac{\pi R_*A}2\left[\ln\frac{\alpha R_*}b-1\right].$$

The numerical root is $R_*=25.8$ nm, a loop 21 nm deep that fits in the 100 nm film. The barrier is about 1000 eV; with $\alpha=1$ it is still 484 eV. Thermal energy at 1150 K is 0.099 eV. At this strain a perfect film does not nucleate loops thermally, and defects must act as sources.

Suppose there are $n_s=10^5$ cm$^{-2}$ sources, each with attempt rate $\nu_0=10^{13}$ s$^{-1}$ and barrier $E_n=2.5$ eV, active once the excess stress is positive. They emit $J=n_s\nu_0e^{-E_n/kT}$ half-loops per area and time. Each source is assumed to emit repeatedly, without exhaustion or back-stress from its earlier loops. Each loop has two arms threading to the surface, and an arm lays down misfit line as it glides.

Advancing an arm by unit length releases $Mb_ph(\varepsilon-\delta-\varepsilon_{\rm eq})$. Dividing by the arm length $h/\sin\phi$ and by $b$ gives the excess shear stress, and glide is taken as linear in it:

$$\tau_{\rm ex}=SM(\varepsilon-\delta-\varepsilon_{\rm eq}),\qquad v=v_0\frac{\tau_{\rm ex}}Ge^{-Q/kT},$$

with $v_0=2\times10^8$ m/s, a fitting prefactor and not an attainable speed, and $Q=2.2$ eV. Of $N$ arms per area, half glide in each direction, so

$$\frac{dN}{dt}=2J,\qquad\frac{d\delta}{dt}=\frac{b_pNv}2.$$

## The number for a growing film

At growth rate $r$, the time since passing $h_c$ is $(h-h_c)/r$, so $N=2J(h-h_c)/r$. While $\delta\ll\varepsilon-\varepsilon_{\rm eq}$ it can be dropped from $v$. With $dt=dh/r$,

$$\delta(h)=\frac{b_pJv_0e^{-Q/kT}SM}{Gr^2}\,I,\qquad I=\int_{h_c}^h(h'-h_c)[\varepsilon-\varepsilon_{\rm eq}(h')]\,dh'.$$

Write $L=\ln(\alpha h/b)$, $L_c=\ln(\alpha h_c/b)$ and $\varepsilon_{\rm eq}=cL/h$, where $c=\varepsilon h_c/L_c$. Since $\int L\,dh=h(L-1)$ and $\int(L/h)\,dh=L^2/2$,

$$I=\frac{\varepsilon(h-h_c)^2}2-c\,[h(L-1)-h_c(L_c-1)]+\frac{ch_c}2(L^2-L_c^2).$$

For $h=100$ nm, $L=6.95$, $L_c=5.22$ and $c=0.0281$ nm. The three terms give $I\approx28.1-14.6+5.2=18.7$ nm$^2$. At 825 K, $J=534$ cm$^{-2}$s$^{-1}$, and with $r=1/6$ nm/s the prefactor is $2.87\times10^{-7}$ nm$^{-2}$. Therefore $\delta=5.4\times10^{-6}$, which is 0.065 % of the misfit. The average line spacing is 36 µm. Even the oldest arms have moved only 18 µm, so these are scattered segments, not a finished grid.

Call relaxation visible at an average of one line per 10 µm, or $\delta=1.92\times10^{-5}$. Integrating the rate equations numerically, with $\delta$ kept in $v$ and with growth rate and sources fixed, gives these apparent limits:

- 825 K: 163 nm, or $9.2h_c$
- 900 K: 33 nm, or $1.8h_c$
- 1000 K: 19.4 nm, or $1.1h_c$
- 1150 K: 17.9 nm, or $1.01h_c$

In this model, where sources act at their full rate as soon as $h_c$ is passed, hot growth therefore makes the belief look true. These limits need about 5, 9, 27 and 110 loops from each source. If each source emits only once, they become 360, 63, 26 and 19 nm: the trend survives, but the values do not. At 825 K, lowering either barrier alone by 0.5 eV brings the limit down to 26 nm; lowering both by 1 eV returns it to $h_c$ within 0.1 nm. The first two cases agree because $J$ and $v$ enter as a product, so this model cannot say which barrier matters more. The symmetry rests on repeated emission: the lowered source barrier needs about 300 loops from each source. With one loop per source it gives 344 nm, while the lowered glide barrier still gives about 26 nm.

## Metastable is not stable

Now hold the 100 nm film at fixed temperature, starting without arms. Let $\delta_m=\varepsilon-\varepsilon_{\rm eq}=0.00634$ and let $v_i$ be the initial speed. Then $v=v_i(1-\delta/\delta_m)$ and $N=2Jt$. For $u=1-\delta/\delta_m$,

$$\frac{du}{dt}=-\frac{b_pJv_i}{\delta_m}\,t\,u\quad\Rightarrow\quad\delta=\delta_m\left[1-e^{-b_pJv_it^2/(2\delta_m)}\right].$$

Half the equilibrium relaxation takes $t_{1/2}=\sqrt{2\delta_m\ln2/(b_pJv_i)}$. At 825 K, where $v_i=49$ nm/s, this is $1.3\times10^4$ s, nearly four hours. At 1150 K it is 1.2 s. The time scales as $e^{(E_n+Q)/2kT}$, so a film that survives growth can be lost in a later hot step. At 400 K, extrapolation puts even visible relaxation at about $5\times10^{10}$ years.

## How far to trust the numbers

Germanium fractions near 0.2 are used in the bases of SiGe bipolar transistors, but those layers are usually thinner than 100 nm, often graded, and capped. The uniform, uncapped film here is a test case, and its kinetic inputs are round values of realistic size.

The equilibrium thickness is fairly robust. Lowering the alloy lattice constant by a rough bowing term, $0.0027x(1-x)$ nm with $x$ the germanium fraction, raises $h_c$ to 20.0 nm. Thermal mismatch, with a rough expansion difference of $3\times10^{-6}x$ per kelvin above 300 K, lowers it to 16.9 nm at 825 K. Core parameters of 2 and 8 give 14.7 and 20.5 nm. Using the isotropic modulus $2G(1+\nu)/(1-\nu)$ for $M$ would give 14.4 nm.

The apparent limit is far less certain. Changing the source barrier by $-0.2$ or $+0.2$ eV moves the 825 K limit to 61 or 561 nm. At that temperature, for sources that emit repeatedly, the change equals a factor of about 17 in source density, so wafer cleanliness can matter as much. Blocking of arms by crossing lines, also left out, would slow relaxation; multiplication of dislocations would speed it up. The film is also taken as flat at every temperature. At this stress a flat surface is unstable to ripples longer than roughly 0.3 to 0.5 µm (for a surface energy of 1 to 2 J/m²). In hot growth, surface diffusion can let them develop, relieving strain elastically and concentrating stress in the troughs, so the hot-growth and hot-hold numbers apply only while the surface stays flat. The half-relaxation times of the held film also require about 70 loops from each source at 825 K and about 130 at 1150 K, so exhaustion or back-stress at the sources would lengthen them.

There is accordingly no second universal critical thickness to put in place of the first. A usable limit must name the temperature history, growth rate, source population and amount of relaxation that counts. Below $h_c$, within this model, waiting produces no misfit lines; above it, the film's survival depends on time and temperature.

Numerical values quoted here were computed with a short program.
